# Nitrogen atom flux and ion flux at a plasma wall: a numerical check

```python
"""Flux of nitrogen atoms and of N2+ ions to a wall beside a plasma.

Result under test: atom flux / ion flux is at least
    R = (n_atom/n_ion) * exp(1/2) * sqrt(T_gas/(pi*T_electron)),
where n_ion is the density in the plasma body, the ions are cold N2+ and the
atoms are not depleted near the wall. Here
    atom flux = n_atom*mean_speed/4,
    ion flux  = edge_fraction*n_ion*c_s,  c_s = sqrt(k*T_electron/M_ion).
r is the ion drag frequency divided by the ionization frequency;
edge_fraction is the sheath-edge density over the midplane density.
Atom depletion by wall loss is tested against a transport calculation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

k_B, e = const.k, const.e

# Inputs
n_atom = 1e19            # m^-3
n_ion = 1e16             # m^-3, plasma body
T_gas = 500.0            # K
Te_eV = 2.0              # eV
mass_number = 14.007     # atomic weight of nitrogen
pressure_mTorr = 10.0
half_width = 0.050       # m
ion_rate = 1e-15         # m^3/s, rough momentum-loss coefficient
atom_sigma = 4e-19       # m^2, rough N-N2 cross-section
wall_loss = 0.1          # rough loss probability per impact

m_atom = mass_number * const.atomic_mass
m_ion = 2 * m_atom
kT = k_B * T_gas
kTe = Te_eV * e


def density_fraction(u, r):
    """Presheath density over midplane density at speed u (units c_s)."""
    if r == 0:
        return np.exp(-u**2 / 2)
    return (1 + r * u**2) ** (-(1 + r) / (2 * r))


def slab_length(r):
    """Half-width in units of c_s / ionization frequency."""
    if r == 0:
        return 2 / 3
    return -1 / r + (1 + 1 / r) * np.arctan(np.sqrt(r)) / np.sqrt(r)


def depletion_factor(loss, width_over_path):
    """Incident atom flux over (midplane density * mean speed / 4)."""
    return 1 / (1 - loss / 2 + 3 * loss * width_over_path / 8)


# Atom flux: formula against integration of the velocity distribution
mean_speed = np.sqrt(8 * kT / (np.pi * m_atom))
atom_flux = n_atom * mean_speed / 4
v_th = np.sqrt(kT / m_atom)
half_integral = quad(lambda s: s * np.exp(-s**2 / 2), 0, 12)[0]
full_integral = quad(lambda s: np.exp(-s**2 / 2), -12, 12)[0]
atom_flux_numeric = n_atom * v_th * half_integral / full_integral
assert abs(atom_flux_numeric / atom_flux - 1) < 1e-7
speed_top = quad(lambda s: s**3 * np.exp(-s**2 / 2), 0, 12)[0]
speed_norm = quad(lambda s: s**2 * np.exp(-s**2 / 2), 0, 12)[0]
assert abs(v_th * speed_top / speed_norm / mean_speed - 1) < 1e-7

# Sheath charge: positive everywhere at entry speed c_s, not below it
drop = np.geomspace(1e-3, 20, 2000)   # potential drop in units kTe/e


def sheath_charge(entry_speed):
    ions = 1 / np.sqrt(1 + 2 * drop / entry_speed**2)
    return ions - np.exp(-drop)


assert sheath_charge(1.0).min() > 0
assert sheath_charge(1.1).min() > 0
assert sheath_charge(0.95).min() < 0


# Presheath: integrate continuity and momentum as a linear system
def presheath_numeric(r, u_end=0.999):
    def slopes(u, y):
        matrix = np.array([[1.0, u], [u, 1.0]])
        du_dx, dlogn_dx = np.linalg.solve(matrix, [1.0, -r * u])
        return [1 / du_dx, dlogn_dx / du_dx]
    sol = solve_ivp(slopes, (0, u_end), [0.0, 0.0], rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y[0, -1], np.exp(sol.y[1, -1])


for r_test in (0, 1, 12):
    x_end, n_end = presheath_numeric(r_test)
    assert abs(n_end / density_fraction(0.999, r_test) - 1) < 1e-6
    # the last 0.001 in speed adds only about 1e-6 to the length
    assert abs(x_end - slab_length(r_test)) < 3e-6
r_grid = np.geomspace(1e-3, 1e3, 400)
edge_grid = np.array([density_fraction(1.0, r) for r in r_grid])
assert np.all(np.diff(edge_grid) < 0) and edge_grid[0] < np.exp(-0.5)

# Ion flux and ratio; the numerical ratio uses both integrations
c_s = np.sqrt(kTe / m_ion)
free_fall = density_fraction(1.0, 0)
ion_flux = free_fall * n_ion * c_s
ratio = n_atom / n_ion * np.exp(0.5) * np.sqrt(kT / (np.pi * kTe))
ion_flux_numeric = n_ion * c_s * 0.999 * presheath_numeric(0)[1]
# flux is stationary at u = 1, so stopping at 0.999 costs about 1e-6
assert abs(atom_flux_numeric / ion_flux_numeric / ratio - 1) < 1e-5
assert ratio > 100
ratio_edge = atom_flux / (n_ion * c_s)
ratio_atomic_ion = atom_flux / (free_fall * n_ion * np.sqrt(kTe / m_atom))
assert ratio_edge < 100 and ratio_atomic_ion < 100
Te_limit = Te_eV * (ratio / 100) ** 2
T_limit = T_gas * (100 / ratio) ** 2

# Ion collisions in the slab
pressure = pressure_mTorr * 1e-3 * const.torr
n_total = pressure / kT
n_molecule = n_total - n_atom
nu_m = ion_rate * n_molecule
drag_number = nu_m * half_width / c_s
r_slab = brentq(lambda r: (r - 1) * slab_length(r) - drag_number, 1, 1e4)
nu_iz = slab_length(r_slab) * c_s / half_width
edge_slab = density_fraction(1.0, r_slab)
ratio_ionizing = ratio * free_fall / density_fraction(1.0, 1)
ratio_collisional = ratio * free_fall / edge_slab


# Atom depletion: discrete-angle transport with diffuse reflection
def transport_factor(loss, width, cells=80, half_angles=8):
    node, weight = np.polynomial.legendre.leggauss(half_angles)
    mu_half, w_half = (node + 1) / 2, weight / 2
    mu = np.concatenate([mu_half, -mu_half])
    w = np.concatenate([w_half, w_half])
    count = len(mu)
    dx = width / cells
    size = count * (cells + 1)
    A, b = np.zeros((size, size)), np.zeros(size)
    row = 0
    for i in range(cells):
        left = slice(i * count, (i + 1) * count)
        right = slice((i + 1) * count, (i + 2) * count)
        for a in range(count):
            A[row, left] -= w / 4
            A[row, right] -= w / 4
            A[row, i * count + a] += 0.5 - mu[a] / dx
            A[row, (i + 1) * count + a] += 0.5 + mu[a] / dx
            b[row] = 0.5
            row += 1
    last = cells * count
    for a in range(half_angles):
        A[row, a] = 1                      # mirror symmetry at midplane
        A[row, a + half_angles] = -1
        row += 1
        A[row, last + half_angles + a] = 1   # diffuse return from wall
        A[row, last:last + half_angles] -= (
            (1 - loss) * mu_half * w_half / np.sum(mu_half * w_half))
        row += 1
    psi = np.linalg.solve(A, b).reshape(cells + 1, count)
    incident = np.sum(mu_half * w_half * psi[-1, :half_angles])
    # particle balance: absorbed flux equals the source in the half-slab
    assert abs(loss * incident / width - 1) < 1e-6
    return incident / (np.sum(w * psi[0]) / 4)


atom_path = 1 / (atom_sigma * n_molecule)
width_paths = half_width / atom_path
factor = depletion_factor(wall_loss, width_paths)
factor_black = depletion_factor(1.0, width_paths)
factor_sn = transport_factor(wall_loss, width_paths)
factor_black_sn = transport_factor(1.0, width_paths)
# diffusion is approximate when the slab is only a few free paths wide
assert abs(factor / factor_sn - 1) < 0.02
assert abs(factor_black / factor_black_sn - 1) < 0.07
loss_limit = (ratio / 100 - 1) / (3 * width_paths / 8 - 0.5)

# Other neglected effects
ratio_warm = ratio / np.sqrt(1 + kT / kTe)     # isothermal ions at T_gas
debye = np.sqrt(const.epsilon_0 * kTe / (n_ion * e**2))
electron_loss = np.sqrt(2 * np.pi * const.m_e / m_ion)
assert debye < 0.01 * half_width and electron_loss < 0.05


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("atom density", n_atom, "m^-3")
show("ion density in plasma body", n_ion, "m^-3")
show("gas temperature", T_gas, "K")
show("gas thermal energy kT", kT / e, "eV")
show("electron temperature", Te_eV, "eV")
show("mass of N atom", m_atom, "kg")
show("mass of N2+ ion", m_ion, "kg")
show("mean atom speed", mean_speed, "m/s")
show("atom flux, formula", atom_flux, "m^-2 s^-1")
show("atom flux, integrated", atom_flux_numeric, "m^-2 s^-1")
show("ion sound speed c_s", c_s, "m/s")
show("free-fall edge fraction", free_fall)
show("ion flux, free fall", ion_flux, "m^-2 s^-1")
show("ion flux, integrated", ion_flux_numeric, "m^-2 s^-1")
show("flux ratio R", ratio)
show("ratio of nitrogen nuclei R/2", ratio / 2)
show("ratio if ion density is at sheath edge", ratio_edge)
show("ratio if ions are N+", ratio_atomic_ion)
show("electron temperature where R=100", Te_limit, "eV", ".3g")
show("gas temperature where R=100", T_limit, "K", ".3g")
show("min sheath charge/n_s e, entry 1.00 c_s", sheath_charge(1.0).min(), "", ".2g")
show("min sheath charge/n_s e, entry 0.95 c_s", sheath_charge(0.95).min(), "", ".2g")
show("total pressure", pressure_mTorr, "mTorr")
show("N2 density", n_molecule, "m^-3", ".3g")
show("atom share of gas particles", 100 * n_atom / n_total, "%", ".2g")
show("slab half-width", half_width * 1e3, "mm")
show("ion momentum-loss coefficient (rough)", ion_rate, "m^3/s")
show("ion collision frequency, taken as uniform", nu_m, "s^-1", ".3g")
show("nu_m L/c_s", drag_number, "", ".3g")
show("ionization frequency needed to sustain the slab", nu_iz, "s^-1", ".3g")
show("drag ratio r", r_slab, "", ".3g")
show("edge fraction, r=1", density_fraction(1.0, 1), "", ".3g")
show("flux ratio, r=1", ratio_ionizing, "", ".3g")
show("edge fraction, colliding ions", edge_slab, "", ".3g")
show("flux ratio, colliding ions", ratio_collisional, "", ".3g")
show("N-N2 cross-section (rough)", atom_sigma, "m^2")
show("atom mean free path, molecules at rest", atom_path * 1e3, "mm", ".3g")
show("wall-loss probability (rough)", wall_loss)
show("atom flux factor, this loss, formula", factor, "", ".3g")
show("atom flux factor, this loss, transport", factor_sn, "", ".3g")
show("atom flux factor, loss 1, formula", factor_black, "", ".3g")
show("atom flux factor, loss 1, transport", factor_black_sn, "", ".3g")
show("free-fall ratio by diffusion formula, this loss", ratio * factor, "", ".3g")
show("free-fall ratio by diffusion formula, loss 1", ratio * factor_black, "", ".3g")
show("loss probability by diffusion formula where free-fall ratio=100", loss_limit, "", ".2g")
show("colliding-ion ratio by diffusion formula, this loss", ratio_collisional * factor, "", ".3g")
show("colliding-ion ratio by diffusion formula, loss 1", ratio_collisional * factor_black, "", ".3g")
show("free-fall ratio, ions at gas temperature", ratio_warm)
show("Debye length", debye * 1e3, "mm", ".3g")
show("escaping share of edge electron flux", 100 * electron_loss, "%", ".2g")
print("no test failed")
```

Running it gives:

```
atom density: 1e+19 m^-3
ion density in plasma body: 1e+16 m^-3
gas temperature: 500 K
gas thermal energy kT: 0.04309 eV
electron temperature: 2 eV
mass of N atom: 2.326e-26 kg
mass of N2+ ion: 4.652e-26 kg
mean atom speed: 869.4 m/s
atom flux, formula: 2.173e+21 m^-2 s^-1
atom flux, integrated: 2.173e+21 m^-2 s^-1
ion sound speed c_s: 2625 m/s
free-fall edge fraction: 0.6065
ion flux, free fall: 1.592e+19 m^-2 s^-1
ion flux, integrated: 1.592e+19 m^-2 s^-1
flux ratio R: 136.5
ratio of nitrogen nuclei R/2: 68.27
ratio if ion density is at sheath edge: 82.81
ratio if ions are N+: 96.54
electron temperature where R=100: 3.73 eV
gas temperature where R=100: 268 K
min sheath charge/n_s e, entry 1.00 c_s: 1e-06
min sheath charge/n_s e, entry 0.95 c_s: -0.0024
total pressure: 10 mTorr
N2 density: 1.83e+20 m^-3
atom share of gas particles: 5.2 %
slab half-width: 50 mm
ion momentum-loss coefficient (rough): 1e-15 m^3/s
ion collision frequency, taken as uniform: 1.83e+05 s^-1
nu_m L/c_s: 3.49
ionization frequency needed to sustain the slab: 1.69e+04 s^-1
drag ratio r: 11.9
edge fraction, r=1: 0.5
flux ratio, r=1: 166
edge fraction, colliding ions: 0.25
flux ratio, colliding ions: 331
N-N2 cross-section (rough): 4e-19 m^2
atom mean free path, molecules at rest: 13.7 mm
wall-loss probability (rough): 0.1
atom flux factor, this loss, formula: 0.92
atom flux factor, this loss, transport: 0.913
atom flux factor, loss 1, formula: 0.534
atom flux factor, loss 1, transport: 0.513
free-fall ratio by diffusion formula, this loss: 126
free-fall ratio by diffusion formula, loss 1: 72.9
loss probability by diffusion formula where free-fall ratio=100: 0.42
colliding-ion ratio by diffusion formula, this loss: 304
colliding-ion ratio by diffusion formula, loss 1: 177
free-fall ratio, ions at gas temperature: 135.1
Debye length: 0.105 mm
escaping share of edge electron flux: 1.1 %
no test failed
```
